# Energy relaxation time from the warm-electron mobility coefficient: verification in Python

```python
"""Energy relaxation time from the warm-electron coefficient.

Result under test: tau = 3 k TL |beta| / (2 e mu0), for
mobility mu = mu0*TL/Te and mu = mu0*(1 + beta*E^2) at weak field E.
TL, Te: lattice and electron temperatures; tau: energy relaxation time.
Internal units: V, cm, s, K; energies per electron in eV.
Mass, nonparabolicity, lattice heat capacity and breakdown field are
rough values for bulk GaN. The mobility exponent 1.5 is a model value:
lightly doped GaN has one near 2.5 around room temperature, which would
change the pulse bias and the 400 K figures.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

beta = -1e-8             # cm^2/V^2
mu0 = 1000.0             # cm^2/(V s)
TL = 300.0               # K
mass_ratio = 0.2         # effective mass / free-electron mass
alpha = 0.2              # nonparabolicity, 1/eV
density = 1e16           # electrons per cm^3
heat_capacity = 3.0      # lattice, J/(cm^3 K)
lattice_exponent = 1.5   # low-field mobility ~ T^-1.5
breakdown_field = 3e6    # V/cm, rough

VT = const.k * TL / const.e
tau = 1.5 * VT * abs(beta) / mu0


def temperature_ratio(field, s=1.0, tau_power=0.0, mobility=mu0,
                      thermal_voltage=VT):
    """Root of the power balance; mu ~ Te^-s, tau ~ Te^-tau_power."""
    heating = mobility * tau * field**2 / (1.5 * thermal_voltage)

    def balance(r):
        return r - 1 - heating * r**(-s - tau_power)
    return brentq(balance, 1.0, 2.0 + heating, xtol=1e-13)


def closed_ratio(field):
    return (1 + np.sqrt(1 + 4 * abs(beta) * field**2)) / 2


# Time evolution from a cold start, with time measured in ps.
def evolved_ratio(field):
    def rate(t, energy):
        mobility = mu0 * 1.5 * VT / energy[0]
        power = mobility * field**2
        loss = (energy[0] - 1.5 * VT) / tau
        return [(power - loss) * 1e-12]
    run = solve_ivp(rate, (0, 30 * tau * 1e12), [1.5 * VT],
                    rtol=1e-10, atol=1e-13)
    assert run.success
    return run.y[0, -1] / (1.5 * VT)


weak_field = 100.0
beta_evolved = (1 / evolved_ratio(weak_field) - 1) / weak_field**2
assert abs(beta_evolved / beta - 1) < 1e-3
for field in (1e3, 3e3, 1e4):
    assert abs(evolved_ratio(field) / closed_ratio(field) - 1) < 1e-6
v_limit = mu0 / np.sqrt(abs(beta))
v_high = mu0 * 1e7 / temperature_ratio(1e7)
assert abs(v_high / v_limit - 1) < 2e-3

# A temperature-dependent tau does not alter the weak-field coefficient.
r_var = temperature_ratio(weak_field, tau_power=2.0)
assert abs((1 / r_var - 1) / weak_field**2 / beta - 1) < 1e-3

# Momentum time ~ energy^-s gives Maxwellian mobility ~ Te^-s.
def maxwell_mobility(r, s):
    top = quad(lambda x: x**(1.5 - s) * np.exp(-x / r) / r, 0, 80)[0]
    bottom = quad(lambda x: np.sqrt(x) * np.exp(-x / r), 0, 80)[0]
    return top / bottom


for s in (0.5, 1.0):
    change = maxwell_mobility(1.4, s) / maxwell_mobility(1.0, s)
    assert abs(change - 1.4**(-s)) < 1e-6
    r_s = temperature_ratio(weak_field, s=s)
    coefficient = (r_s**(-s) - 1) / weak_field**2
    assert abs(coefficient / (s * beta) - 1) < 1e-3

# Drift energy included in the energy balance, but not in the mobility,
# where drift enters at the same order. A drifted Maxwellian with
# 1/tau_m ~ energy gives tau + tau_m/5, about 0.411 ps, for both effects.
tau_m = mass_ratio * const.m_e * mu0 * 1e-4 / const.e
tau_total = tau + tau_m / 2


def total_balance(r):
    velocity = mu0 * weak_field / r * 1e-2       # m/s
    drift = mass_ratio * const.m_e * velocity**2 / (2 * const.e)
    gain = mu0 / r * weak_field**2 * tau_total
    return 1.5 * VT * (r - 1) + drift - gain


r_total = brentq(total_balance, 1.0, 1.1, xtol=1e-13)
assert abs((1 / r_total - 1) / weak_field**2 / beta - 1) < 1e-3


# No electron-electron collisions, two-term approximation with lattice
# energy exchange acting only on the isotropic part: x = energy/kTL = y^2.
# Its weak-field slope of 2 needs tau far longer than tau_m, which fails
# here. The full Boltzmann equation gives tau of about 0.46 ps for the same
# mobility, beta and mass, so the two-term tau is not an estimate for them.
def kinetic_solution(g):
    """Mobility ratio and mean energy/kTL for heating parameter g."""
    def f(y):
        return np.exp(-y * y + g * np.log(y * y + g))
    edges = [0, np.sqrt(g), 10 * np.sqrt(g), 12]

    def integral(func):
        return sum(quad(func, a, b, epsabs=1e-14, epsrel=1e-12,
                        limit=200)[0] for a, b in zip(edges, edges[1:]))
    norm = integral(lambda y: y**2 * f(y))
    mobility = integral(lambda y: y**4 / (y * y + g) * f(y)) / norm
    energy = integral(lambda y: y**4 * f(y)) / norm
    return mobility, energy


g_small = 1e-6
kinetic_slope = (1 - kinetic_solution(g_small)[0]) / g_small
assert abs(kinetic_slope - 2) < 0.01   # correction scales as sqrt(g)
for g in (0.01, 0.1):
    mobility, energy = kinetic_solution(g)
    assert abs(energy - 1.5 - g * mobility) < 1e-8
tau_kinetic = abs(beta) * VT / (kinetic_slope * mu0)
assert abs(tau_kinetic / tau - 1 / 3) < 0.003
drop = abs(beta) * 1e3**2
g_1kV = brentq(lambda g: 1 - kinetic_solution(g)[0] - drop, 1e-4, 0.1)
tau_kinetic_1kV = g_1kV * VT / (mu0 * 1e3**2)

# Heat capacity of a nonparabolic band, relative to 3k/2.
def band_energy(r):
    a = alpha * VT

    def states(x):
        return np.sqrt(x * (1 + a * x)) * (1 + 2 * a * x)
    top = quad(lambda x: x * states(x) * np.exp(-x / r), 0, 80)[0]
    return top / quad(lambda x: states(x) * np.exp(-x / r), 0, 80)[0]


band_factor = (band_energy(1.01) - band_energy(0.99)) / 0.02 / 1.5
assert abs(band_factor - (1 + 5 * alpha * VT)) < 2e-3

# Heat capacity at weak degeneracy and constant electron density.
Nc = 2 * (mass_ratio * const.m_e * const.k * TL
          / (2 * np.pi * const.hbar**2))**1.5 * 1e-6
filling = density / Nc


def fermi_integral(power, eta):
    return quad(lambda y: 2 * y**(2 * power + 1)
                / (np.exp(y * y - eta) + 1), 0, 8,
                epsabs=1e-14, epsrel=1e-12)[0]


def fermi_energy_mean(r):
    target = filling / r**1.5 * np.sqrt(np.pi) / 2
    eta = brentq(lambda z: fermi_integral(0.5, z) / target - 1,
                 -12, 0, xtol=1e-12)
    return r * fermi_integral(1.5, eta) / fermi_integral(0.5, eta)


fermi_factor = (fermi_energy_mean(1.01)
                - fermi_energy_mean(0.99)) / 0.02 / 1.5
assert abs(fermi_factor - (1 - filling / 2**3.5)) < 2e-5


# Lattice heating during an adiabatic pulse.
def pulse_bias(duration):
    return (lattice_exponent * density * const.e * mu0 * duration
            / (heat_capacity * TL * abs(beta)))


def hot_mobility(T, field):
    low = mu0 * (T / TL)**(-lattice_exponent)
    return low / temperature_ratio(field, mobility=low,
                                   thermal_voltage=VT * T / TL)


pulse_field, pulse_time = 300.0, 1e-6
pulse = solve_ivp(lambda t, T: [density * const.e * pulse_time
                                * hot_mobility(T[0], pulse_field)
                                * pulse_field**2 / heat_capacity],
                  (0, 1), [TL], rtol=1e-10, atol=1e-10)
apparent = (hot_mobility(pulse.y[0, -1], pulse_field) / mu0 - 1) \
    / pulse_field**2
assert abs(apparent / beta - 1 - pulse_bias(pulse_time)) < 0.01

# Same tau at a hotter lattice.
T_use = 400.0
mu_use = mu0 * (T_use / TL)**(-lattice_exponent)
VT_use = VT * T_use / TL
r_use = temperature_ratio(weak_field, mobility=mu_use,
                          thermal_voltage=VT_use)
beta_use = (1 / r_use - 1) / weak_field**2
assert abs(beta_use / (beta * (TL / T_use)**2.5) - 1) < 1e-3

print(f"Given coefficient beta: {beta:.1e} cm2/V2")
print(f"Given low-field mobility: {mu0:.0f} cm2/Vs")
print(f"Lattice temperature: {TL:.0f} K")
print(f"Thermal voltage kTL/e: {VT * 1e3:.3f} mV")
print(f"Inferred energy relaxation time: {tau * 1e12:.4f} ps")
print(f"beta from time evolution at 100 V/cm: {beta_evolved:.4e} cm2/V2")
for field in (1e3, 3e3, 1e4):
    r = closed_ratio(field)
    apparent_ratio = (1 - 1 / r) / (abs(beta) * field**2)
    print(f"Field {field / 1e3:.0f} kV/cm: Te {r * TL:.1f} K, "
          f"mobility {mu0 / r:.1f} cm2/Vs, "
          f"apparent/true beta {apparent_ratio:.4f}")
print(f"Model velocity limit: {v_limit:.2e} cm/s")
print(f"tau if mobility ~ Te^-0.5: {tau / 0.5 * 1e12:.3f} ps")
print(f"tau if mobility ~ Te^-1.5: {tau / 1.5 * 1e12:.3f} ps")
print(f"Rough GaN mass ratio: {mass_ratio:.1f}")
print(f"Momentum time m*mu0/e: {tau_m * 1e12:.4f} ps")
print(f"tau with drift in energy balance only: {tau_total * 1e12:.4f} ps")
print(f"Change in tau from this term: {100 * (tau_total / tau - 1):.1f} %")
print(f"Two-term mobility slope, weak field: {kinetic_slope:.4f}")
print(f"Two-term tau without e-e collisions, weak field: "
      f"{tau_kinetic * 1e12:.3f} ps")
print(f"Same, from a {100 * drop:.1f} % drop at 1 kV/cm: "
      f"{tau_kinetic_1kV * 1e12:.3f} ps")
print(f"Rough nonparabolicity: {alpha:.1f} 1/eV")
print(f"Nonparabolic heat-capacity change: "
      f"{100 * (band_factor - 1):.2f} %")
print(f"Electron density: {density:.1e} cm^-3")
print(f"Effective density of states: {Nc:.2e} cm^-3")
print(f"Degeneracy heat-capacity change: "
      f"{100 * (fermi_factor - 1):.3f} %")
print(f"Rough lattice heat capacity: {heat_capacity:.1f} J/(cm3 K)")
print(f"Low-field mobility exponent in T: {-lattice_exponent:.1f}")
print(f"Extra |beta|, end of 100 ns pulse: {100 * pulse_bias(1e-7):.1f} %")
print(f"Extra |beta|, end of 1 us pulse: {100 * pulse_bias(1e-6):.1f} %")
print(f"Low-field mobility at {T_use:.0f} K: {mu_use:.0f} cm2/Vs")
print(f"beta at {T_use:.0f} K, same tau: {beta_use:.3e} cm2/V2")
print(f"Rough breakdown field: {breakdown_field / 1e6:.0f} MV/cm")
print(f"10 kV/cm / breakdown field: {100 * 1e4 / breakdown_field:.2f} %")
print("all tests passed")
```

Output:

```
Given coefficient beta: -1.0e-08 cm2/V2
Given low-field mobility: 1000 cm2/Vs
Lattice temperature: 300 K
Thermal voltage kTL/e: 25.852 mV
Inferred energy relaxation time: 0.3878 ps
beta from time evolution at 100 V/cm: -9.9980e-09 cm2/V2
Field 1 kV/cm: Te 303.0 K, mobility 990.2 cm2/Vs, apparent/true beta 0.9805
Field 3 kV/cm: Te 324.9 K, mobility 923.3 cm2/Vs, apparent/true beta 0.8524
Field 10 kV/cm: Te 485.4 K, mobility 618.0 cm2/Vs, apparent/true beta 0.3820
Model velocity limit: 1.00e+07 cm/s
tau if mobility ~ Te^-0.5: 0.776 ps
tau if mobility ~ Te^-1.5: 0.259 ps
Rough GaN mass ratio: 0.2
Momentum time m*mu0/e: 0.1137 ps
tau with drift in energy balance only: 0.4446 ps
Change in tau from this term: 14.7 %
Two-term mobility slope, weak field: 1.9965
Two-term tau without e-e collisions, weak field: 0.129 ps
Same, from a 1.0 % drop at 1 kV/cm: 0.149 ps
Rough nonparabolicity: 0.2 1/eV
Nonparabolic heat-capacity change: 2.55 %
Electron density: 1.0e+16 cm^-3
Effective density of states: 2.24e+18 cm^-3
Degeneracy heat-capacity change: -0.039 %
Rough lattice heat capacity: 3.0 J/(cm3 K)
Low-field mobility exponent in T: -1.5
Extra |beta|, end of 100 ns pulse: 2.7 %
Extra |beta|, end of 1 us pulse: 26.7 %
Low-field mobility at 400 K: 650 cm2/Vs
beta at 400 K, same tau: -4.871e-09 cm2/V2
Rough breakdown field: 3 MV/cm
10 kV/cm / breakdown field: 0.33 %
all tests passed
```
